# Linear longitudinal phonon of a gated two-dimensional Wigner crystal: verification in Python

```python
# RESULT UNDER TEST: longitudinal phonon of a gated triangular Wigner crystal,
#   w_L^2 = (2 pi n A/m) q (1-exp(-2 q d)) - 5 |E0| q^2/(8 m),  q a << 1,
# hence w_L = s q for q d << 1, s^2 = 4 pi n A d/m - 5 |E0|/(8 m),
# while the ungated crystal keeps w_L ~ sqrt(q).
# n: density, m: mass, d: gate distance, a: lattice spacing,
# A = e^2/(4 pi eps0 kappa), E0 = A S/2: static energy per electron,
# S: sum of 1/R over the lattice minus its continuum integral.
# Lattice tests use units a = A = m = 1.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, j0

pi = np.pi
dens = 2 / np.sqrt(3)
prim = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
recip = 2 * pi * np.linalg.inv(prim).T
G1 = 4 * pi / np.sqrt(3)


def integer_grid(N):
    i, j = np.meshgrid(np.arange(-N, N + 1), np.arange(-N, N + 1))
    return np.column_stack([i.ravel(), j.ravel()])


# ---- Interaction: Poisson equation with a grounded plane, and Hankel integral
def poisson_at_layer(q, d, eps_par, eps_perp):
    h = d / 400
    height = 25 / (q * np.sqrt(eps_par / eps_perp))
    N = 400 + int(height / h)
    band = np.zeros((3, N))
    band[0, 1:] = band[2, :-1] = -eps_perp / h**2
    band[1] = 2 * eps_perp / h**2 + eps_par * q**2
    source = np.zeros(N)
    source[399] = 4 * pi / h
    return solve_banded((1, 1), band, source)[399]


def v_formula(q, d, eps_par=1.0, eps_perp=1.0):
    stretch = np.sqrt(eps_par / eps_perp)
    return (2 * pi / (q * np.sqrt(eps_par * eps_perp))
            * (1 - np.exp(-2 * q * stretch * d)))


for ep, ez in ((1.0, 1.0), (3.0, 1.5)):
    assert abs(poisson_at_layer(0.7, 1.0, ep, ez)
               / v_formula(0.7, 1.0, ep, ez) - 1) < 1e-4
hankel = quad(lambda r: 2 * pi * j0(0.7 * r) * (1 - r / np.sqrt(r * r + 4)),
              0, 400, limit=2000)[0]
assert abs(hankel / v_formula(0.7, 1.0) - 1) < 1e-4

# ---- Regularized lattice sum S from a Gaussian cutoff that is then removed
Rbig = np.linalg.norm(integer_grid(90) @ prim, axis=1)
Rbig = Rbig[Rbig > 0]


def cutoff_sum(t):
    return np.sum(np.exp(-t * Rbig**2) / Rbig) - dens * pi**1.5 / np.sqrt(t)


S = 2 * cutoff_sum(0.01) - cutoff_sum(0.02)
half = mp.mpf(1) / 2
S_zeta = float(6 * mp.zeta(half) * (mp.zeta(half, mp.mpf(1) / 3)
               - mp.zeta(half, mp.mpf(2) / 3)) / mp.sqrt(3))
assert abs(S - S_zeta) < 1e-4   # cutoff extrapolation leaves order t^2
E0 = S / 2

# ---- Ewald dynamical matrix, with or without a gate
alpha = 2.0
Rv = integer_grid(6) @ prim
Rv = Rv[np.linalg.norm(Rv, axis=1) > 1e-9]
Rn = np.linalg.norm(Rv, axis=1)
gauss = 2 * alpha / np.sqrt(pi) * np.exp(-(alpha * Rn)**2)
first = -erfc(alpha * Rn) / Rn**2 - gauss / Rn
second = 2 * erfc(alpha * Rn) / Rn**3 + gauss * (2 / Rn**2 + 2 * alpha**2)
unitR = Rv / Rn[:, None]
proj = unitR[:, :, None] * unitR[:, None, :]
hess = (second[:, None, None] * proj
        + (first / Rn)[:, None, None] * (np.eye(2) - proj))
Gall = integer_grid(6) @ recip
Gnz = Gall[np.linalg.norm(Gall, axis=1) > 1e-9]


def reciprocal_part(k, d):
    kn = np.linalg.norm(k, axis=1)
    w = erfc(kn / (2 * alpha))
    if d is not None:
        w = w - np.exp(-2 * kn * d)
    return dens * (k * (2 * pi * w / kn)[:, None]).T @ k


def dynamical_matrix(q, d=None):
    weight = 2 * np.sin(Rv @ q / 2)**2
    return (np.tensordot(weight, hess, axes=1)
            + reciprocal_part(Gall + q, d) - reciprocal_part(Gnz, d))


angle = 0.3
qhat = np.array([np.cos(angle), np.sin(angle)])
that = np.array([-qhat[1], qhat[0]])


def w_long(q, d=None):
    return np.sqrt(np.linalg.eigvalsh(dynamical_matrix(q * qhat, d))[1])


def exponent(q, d=None):
    up, down = 1.001, 0.999
    return (np.log(w_long(q * up, d) / w_long(q * down, d))
            / np.log(up / down))


def w2_formula(q, d):
    return (2 * pi * dens * q * (1 - np.exp(-2 * q * d))
            - 5 * abs(E0) * q**2 / 8)


# ---- Forces in a crystal carrying a small frozen displacement wave
Rc = 1200
jj, ii = np.meshgrid(np.arange(0, 1390), np.arange(-1900, 1201))
X = (ii + 0.5 * jj).ravel()
Y = (np.sqrt(3) / 2 * jj).ravel()
keep = (X * X + Y * Y < Rc**2) & ((Y > 0) | (X > 0))
X, Y = X[keep], Y[keep]
del ii, jj, keep


def frozen_wave_stiffness(q, pol, d):
    amp = 1e-3
    w = amp * 2 * np.sin(q * (X * qhat[0] + Y * qhat[1]) / 2)**2
    force = 0.0
    for sign in (1, -1):
        sx = sign * X + w * pol[0]
        sy = sign * Y + w * pol[1]
        r2 = sx * sx + sy * sy
        g2 = r2 + 4 * d * d
        strength = 1 / (r2 * np.sqrt(r2)) - 1 / (g2 * np.sqrt(g2))
        force = force + (sx * pol[0] + sy * pol[1]) * strength
    return -np.sum(force) / amp


worst = 0.0
for q in (0.02, 0.06, 0.2):
    direct = frozen_wave_stiffness(q, qhat, 5.0)
    worst = max(worst, abs(direct / w2_formula(q, 5.0) - 1))
assert worst < 3e-4   # finite force radius and next order in q a

# ---- Analytic remainder: full tensor, including the shear mode
q = 0.01
remainder = (dynamical_matrix(q * qhat)
             - 2 * pi * dens * q * np.outer(qhat, qhat)) / q**2
tensor = S / 2 * (-np.eye(2) / 8 + 0.75 * np.outer(qhat, qhat))
assert np.max(abs(remainder - tensor)) < 1e-3
shear = that @ dynamical_matrix(q * qhat, 5.0) @ that / q**2
assert abs(shear / (abs(E0) / 8) - 1) < 1e-3

# ---- Gate effect on the remainder: shortest reciprocal vectors suffice
d_near, q = 0.7, 0.2
Gs = Gnz[np.linalg.norm(Gnz, axis=1) < 1.01 * G1]


def image_transverse(k):
    kn = np.linalg.norm(k, axis=1)
    return -2 * pi * dens * np.sum((k @ that)**2 * np.exp(-2 * kn * d_near) / kn)


gate_shift = (frozen_wave_stiffness(q, that, d_near)
              - that @ dynamical_matrix(q * qhat) @ that)
six_vectors = image_transverse(Gs + q * qhat) - image_transverse(Gs)
assert len(Gs) == 6 and abs(gate_shift / six_vectors - 1) < 0.02

# ---- Sound speed, first bending and the two exponents
s2 = 4 * pi * dens * 5 - 5 * abs(E0) / 8
assert abs(w_long(1e-4, 5.0) / (1e-4 * np.sqrt(s2)) - 1) < 5e-4
bend = (1 - w_long(1e-3, 5.0) / (1e-3 * np.sqrt(s2))) / (1e-3 * 5 / 2)
assert abs(bend / (4 * pi * dens * 5 / s2) - 1) < 0.01
assert abs(exponent(1e-4, 5.0) - 1) < 1e-3
assert abs(exponent(1e-4) - 0.5) < 1e-3
assert abs(exponent(0.01, 2000.0) - 0.5) < 3e-3   # far gate, q d = 20

# ---- Worked example: rough values for a gated monolayer semiconductor,
# with the dielectric taken to fill all the space above the gate
n = 1e15
mass = 0.6 * sc.m_e
kappa = 4.5
d = 300e-9
length = 20e-6
temp = 0.3
A = sc.e**2 / (4 * pi * sc.epsilon_0 * kappa)
a = np.sqrt(2 / (np.sqrt(3) * n))
w0 = np.sqrt(A / (mass * a**3))
da = d / a
E0_SI = E0 * A / a
s_gate2 = sc.e**2 * n * d / (sc.epsilon_0 * kappa * mass)
s_local2 = 5 * abs(E0_SI) / (8 * mass)
s = np.sqrt(s_gate2 - s_local2)
s_shear = np.sqrt(abs(E0_SI) / (8 * mass))
assert abs(w0 * w_long(1e-4 / da, da) / (1e-4 / d) / s - 1) < 2e-4
meV = 1e-3 * sc.e
x_cross = brentq(lambda x: x / np.expm1(x) - 0.5, 0.1, 5)


# Zero-point motion from all phonons; the mesh error falls as 1/N
def inverse_frequency_mean(N):
    total = 0.0
    for i in range(N):
        for j in range(N):
            qv = ((i + 0.5) * recip[0] + (j + 0.5) * recip[1]) / N
            ev = np.linalg.eigvalsh(dynamical_matrix(qv, da))
            assert ev[0] > 0
            total += np.sum(1 / np.sqrt(ev))
    return total / N**2


I1, I2, I3 = [inverse_frequency_mean(N) for N in (10, 20, 40)]
pref = sc.hbar / (2 * mass * w0 * a**2)
zp_coarse = np.sqrt(pref * (2 * I2 - I1))
zp = np.sqrt(pref * (2 * I3 - I2))
assert abs(zp / zp_coarse - 1) < 0.01

r0 = 1 / np.sqrt(pi * n)
bohr = sc.hbar**2 / (mass * A)
q_low = pi / length
w_low = w0 * w_long(q_low * a, da)
aniso = 2.0
tf_length = 0.1e-9
d_eff = d + kappa * tf_length   # background permittivity of one in the metal
s_tf = np.sqrt(s_gate2 * d_eff / d - s_local2)
s_aniso = np.sqrt(s_gate2 * np.sqrt(aniso) - s_local2)
field = sc.e * n / (sc.epsilon_0 * kappa)

print(f"S times a = {S:.5f} (dimensionless)")
print(f"|E0| / (A sqrt(n)) = {abs(E0) / np.sqrt(dens):.5f} (dimensionless)")
print(f"largest frozen-wave error in w_L^2, one direction = {worst:.1e} (relative)")
print(f"gate shift / six-vector value, d=0.7a = {gate_shift / six_vectors:.4f}")
print(f"density n = {n * 1e-4:.1e} cm^-2")
print(f"mass = {mass / sc.m_e:.2f} electron masses")
print(f"dielectric constant = {kappa:.1f}")
print(f"gate distance d = {d * 1e9:.0f} nm")
print(f"device length = {length * 1e6:.0f} um")
print(f"temperature = {temp:.1f} K")
print(f"lattice spacing a = {a * 1e9:.2f} nm")
print(f"d/a = {da:.2f}")
print(f"static energy |E0| = {abs(E0_SI) / meV:.2f} meV per electron")
print(f"log10 exp(-2 G1 d) = {-2 * G1 * da / np.log(10):.1f}")
print(f"speed from gate term alone = {np.sqrt(s_gate2) / 1e3:.1f} km/s")
print(f"local reduction of s^2 = {100 * s_local2 / s_gate2:.2f} %")
print(f"longitudinal speed s = {s / 1e3:.1f} km/s")
print(f"classical shear speed = {s_shear / 1e3:.1f} km/s")
print(f"continuum exponent 0.75 at q d = {x_cross / 2:.3f}")
print("q d | q (1/um) | gated, ungated, s q (meV) | gated exponent")
for qd in (0.01, 0.1, 0.3, 1.0, 3.0):
    qa = qd / da
    gated = sc.hbar * w0 * w_long(qa, da) / meV
    free = sc.hbar * w0 * w_long(qa) / meV
    line = sc.hbar * s * qd / d / meV
    print(f"{qd:4.2f} | {qd / d * 1e-6:7.4f} | {gated:.4f}, {free:.4f}, "
          f"{line:.4f} | {exponent(qa, da):.3f}")
print(f"lowest device mode: q d = {q_low * d:.4f}")
print(f"lowest device mode: frequency = {w_low / (2 * pi) * 1e-9:.2f} GHz")
print(f"lowest device mode: energy = {sc.hbar * w_low / meV:.4f} meV")
print(f"its shortfall from s q = {100 * (1 - w_low / (s * q_low)):.2f} %")
print(f"r_s = {r0 / bohr:.1f}")
print(f"zero-point rms displacement / a = {zp:.4f}")
print(f"its mesh shift (20 to 40) = {zp - zp_coarse:.1e}")
print(f"Coulomb coupling Gamma = {A / (r0 * sc.k * temp):.0f}")
print(f"assumed dielectric anisotropy ratio = {aniso:.1f}")
print(f"speed change from anisotropy = {100 * (s_aniso / s - 1):.1f} %")
print(f"assumed gate screening length = {tf_length * 1e9:.1f} nm")
print(f"speed change from gate penetration = {100 * (s_tf / s - 1):.3f} %")
print(f"(s / light speed in medium)^2 = {(s / sc.c)**2 * kappa:.1e}")
print(f"gate field = {field * 1e-8:.4f} MV/cm")
print(f"pinning energy for 10 % shift = "
      f"{sc.hbar * w_low * np.sqrt(1.1**2 - 1) / meV:.4f} meV")
print(f"mobility for w tau = 1 in lowest mode = "
      f"{sc.e / (mass * w_low) * 1e4:.2e} cm^2/Vs")
print("success")
```

Output:

```
S times a = -4.21342 (dimensionless)
|E0| / (A sqrt(n)) = 1.96052 (dimensionless)
largest frozen-wave error in w_L^2, one direction = 1.2e-05 (relative)
gate shift / six-vector value, d=0.7a = 1.0013
density n = 1.0e+11 cm^-2
mass = 0.60 electron masses
dielectric constant = 4.5
gate distance d = 300 nm
device length = 20 um
temperature = 0.3 K
lattice spacing a = 33.98 nm
d/a = 8.83
static energy |E0| = 19.84 meV per electron
log10 exp(-2 G1 d) = -55.6
speed from gate term alone = 594.7 km/s
local reduction of s^2 = 1.03 %
longitudinal speed s = 591.6 km/s
classical shear speed = 27.0 km/s
continuum exponent 0.75 at q d = 0.628
q d | q (1/um) | gated, ungated, s q (meV) | gated exponent
0.01 |  0.0333 | 0.0129, 0.0922, 0.0130 | 0.995
0.10 |  0.3333 | 0.1235, 0.2914, 0.1298 | 0.951
0.30 |  1.0000 | 0.3371, 0.5038, 0.3894 | 0.863
1.00 |  3.3333 | 0.8476, 0.9130, 1.2980 | 0.648
3.00 | 10.0000 | 1.5459, 1.5479, 3.8940 | 0.475
lowest device mode: q d = 0.0471
lowest device mode: frequency = 14.44 GHz
lowest device mode: energy = 0.0597 meV
its shortfall from s q = 2.33 %
r_s = 45.0
zero-point rms displacement / a = 0.2745
its mesh shift (20 to 40) = -2.3e-05
Coulomb coupling Gamma = 694
assumed dielectric anisotropy ratio = 2.0
speed change from anisotropy = 19.1 %
assumed gate screening length = 0.1 nm
speed change from gate penetration = 0.076 %
(s / light speed in medium)^2 = 1.8e-05
gate field = 0.0402 MV/cm
pinning energy for 10 % shift = 0.0274 meV
mobility for w tau = 1 in lowest mode = 3.23e+04 cm^2/Vs
success
```
